# Damped Wolf forces in silica: cutoff error against Ewald

A molecular-dynamics calculation of silica needs a cutoff $R$ and, if the Coulomb sum is damped, a damping $\alpha$. The choice decides whether the cheap pair sum can replace a periodic Ewald sum in every time step. Increasing $R$ while keeping $\alpha$ fixed does not settle the matter: the forces then converge to a limit that differs from the periodic forces. The two parameters must be chosen together, and long-wave response needs a separate examination.

## The periodic reference

Let a cubic cell of edge $L$ and volume $V$ contain fixed point charges $q_i$, in units of $e$, with $\sum_i q_i=0$. Let $K=e^2/(4\pi\varepsilon_0)=1.439965$ eV nm. The cell is repeated periodically and the macroscopic sample is surrounded by a conductor. This boundary condition matters because a Coulomb lattice sum with a cell dipole depends on the shape and surroundings of the sample.

Split the Coulomb function as

$$\frac1r=v(r)+\frac{\operatorname{erf}(\alpha r)}r,\qquad v(r)=\frac{\operatorname{erfc}(\alpha r)}r .$$

The first part is short-ranged. Its radial force function is

$$f(r)=-v'(r)=\frac{\operatorname{erfc}(\alpha r)}{r^2}+\frac{2\alpha}{\sqrt\pi}\frac{e^{-\alpha^2r^2}}r ,$$

where the second term comes from differentiating $\operatorname{erfc}$.

The second part is smooth. For a radial function $g$, $\nabla^2g=(rg)''/r$, so

$$\nabla^2\frac{\operatorname{erf}(\alpha r)}r=\frac1r\frac{d}{dr}\left(\frac{2\alpha}{\sqrt\pi}e^{-\alpha^2r^2}\right)=-4\pi\,\frac{\alpha^3}{\pi^{3/2}}e^{-\alpha^2r^2}.$$

It is therefore the potential of a normalised Gaussian charge. The Gaussian has Fourier transform $e^{-G^2/4\alpha^2}$, and Poisson's equation divides by $G^2$, giving $4\pi e^{-G^2/4\alpha^2}/G^2$. Summing over periodic images restricts $\mathbf G$ to the reciprocal lattice. With

$$S(\mathbf G)=\sum_jq_je^{i\mathbf G\cdot\mathbf r_j},$$

the smooth energy is, apart from a position-independent self term,

$$U^{\rm rec}=\frac{K}{2V}\sum_{\mathbf G\ne0}\frac{4\pi}{G^2}e^{-G^2/4\alpha^2}|S(\mathbf G)|^2 .$$

Omitting $\mathbf G=0$ expresses neutrality and the conducting boundary. Since $\nabla_iS=i\mathbf Gq_ie^{i\mathbf G\cdot\mathbf r_i}$,

$$\nabla_i|S|^2=2\operatorname{Re}\left(S^*i\mathbf Gq_ie^{i\mathbf G\cdot\mathbf r_i}\right)=-2q_i\mathbf G\operatorname{Im}\left(S^*e^{i\mathbf G\cdot\mathbf r_i}\right).$$

The reciprocal force, with the minus sign of $-\nabla_iU$, is

$$\mathbf F_i^{\rm rec}=q_i\frac{4\pi K}{V}\sum_{\mathbf G\ne0}\frac{\mathbf G}{G^2}e^{-G^2/4\alpha^2}\operatorname{Im}\left[S^*(\mathbf G)e^{i\mathbf G\cdot\mathbf r_i}\right].$$

Let $\hat{\mathbf r}_{ij}$ point from $j$ to $i$, and let sums over $j$ include periodic images. The complete reference force is

$$\mathbf F_i=Kq_i\sum_jq_jf(r_{ij})\hat{\mathbf r}_{ij}+\mathbf F_i^{\rm rec}(\alpha).\tag{1}$$

The total is independent of $\alpha$, although each part depends on it. For the silica network described below, changing the splitting parameter from 3.6 to 4.5 nm$^{-1}$ changed no force component by more than $1.0\times10^{-9}$ eV/nm.

A second check used the bare $1/r^2$ forces, summed over whole neutral cells in a smooth spherical order. A large sphere with polarisation $\mathbf M/V$, where $\mathbf M=\sum_jq_j\mathbf r_j$, has a depolarising field $-4\pi K\mathbf M/(3V)$ per unit charge. A conductor removes that field, so $4\pi Kq_i\mathbf M/(3V)$ must be added to the bare sum. For three ions the result agreed with equation (1) to $1.2\times10^{-4}$ eV/nm in every component.

## Neutralising the cutoff sphere

Now discard the reciprocal part and all neighbours beyond $R$. The sphere around ion $i$ generally has a net charge

$$\Delta Q_i=q_i+\sum_{r_{ij}<R}q_j .$$

Place an opposite charge on its surface. The energy correction is $-\frac K2v(R)\sum_iq_i\Delta Q_i$, the half preventing double counting. Inserting $\Delta Q_i$ and including the Gaussian self energy gives the Wolf energy

$$U^{\rm W}=\frac K2\sum_i\sum_{r_{ij}<R}q_iq_j[v(r_{ij})-v(R)]-K\left[\frac{v(R)}2+\frac{\alpha}{\sqrt\pi}\right]\sum_iq_i^2 .$$

For the force, assign each neighbour $j$ an image $-q_j$ where its direction from $i$ meets the sphere. If the images are held fixed while $i$ is displaced, the image contributes $-Kq_iq_jf(R)\hat{\mathbf r}_{ij}$. The neutralised force is

$$\mathbf F_i^{\rm W}=Kq_i\sum_{r_{ij}<R}q_j[f(r_{ij})-f(R)]\hat{\mathbf r}_{ij}.\tag{2}$$

This is not the gradient of $U^{\rm W}$: subtracting the constant $v(R)$ leaves the pair force $f(r)$ unchanged inside the sphere. The energy that belongs to equation (2) uses

$$\phi(r)=v(r)-v(R)+f(R)(r-R),\qquad r<R,\tag{3}$$

because $-\phi'(r)=f(r)-f(R)$. Both $\phi$ and $\phi'$ vanish at $R$, so a neighbour crossing the sphere causes no jump in energy or force. Dynamics should monitor the energy built from $\phi$. At $\alpha=2.0$ nm$^{-1}$ and $R=1.2$ nm, a finite difference of that energy reproduced one force component to $9.4\times10^{-6}$ eV/nm.

## The error identity

Subtract equation (1) from equation (2). The terms $f(r)$ inside the sphere cancel, leaving

$$\mathbf F_i^{\rm W}-\mathbf F_i=-Kq_i\sum_{r_{ij}\ge R}q_jf(r_{ij})\hat{\mathbf r}_{ij}-Kq_if(R)\sum_{r_{ij}<R}q_j\hat{\mathbf r}_{ij}-\mathbf F_i^{\rm rec}(\alpha).\tag{4}$$

The first two terms form the cutoff part. The last is the damping bias. No assumption about disorder has been used.

The cutoff part has a more revealing form. Define the directional charge sum

$$\mathbf A_i(r)=\sum_{r_{ij}<r}q_j\hat{\mathbf r}_{ij}.$$

It changes by $q_j\hat{\mathbf r}_{ij}$ as the radius passes neighbour $j$. Summation by parts therefore gives

$$\sum_{r_{ij}<R}q_jf(r_{ij})\hat{\mathbf r}_{ij}=f(R)\mathbf A_i(R)-\int_0^Rf'(r)\mathbf A_i(r)\,dr .$$

The force shift removes the boundary term $f(R)\mathbf A_i(R)$. For $\alpha>0$ the corresponding boundary term at infinity vanishes, so the full damped sum is $-\int_0^\infty f'\mathbf A_i\,dr$. The difference is

$$\mathbf F_i^{\rm W}-\mathbf F_i=Kq_i\int_R^\infty f'(r)\mathbf A_i(r)\,dr-\mathbf F_i^{\rm rec}(\alpha).$$

Without the shift, the error would contain the additional term $Kq_if(R)\mathbf A_i(R)$. Neutralisation thus removes a term set by $\mathbf A_i$ at one radius and leaves an integral over many radii. It helps to the extent that $\mathbf A_i(r)$ fluctuates and cancels in the integral.

When $\alpha R$ is large, the cutoff part is suppressed mainly by $e^{-\alpha^2R^2}$, while each reciprocal contribution carries $e^{-G^2/4\alpha^2}$. Raising $\alpha$ reduces the first factor and increases the second. At fixed $\alpha>0$,

$$\lim_{R\to\infty}(\mathbf F_i^{\rm W}-\mathbf F_i)=-\mathbf F_i^{\rm rec}(\alpha).$$

Equation (4) was tested where truncation is appreciable, at $\alpha=3.0$ nm$^{-1}$ and $R=0.8$ nm. Its largest component residual was $2.0\times10^{-6}$ eV/nm. The limiting bias at this damping has an rms value of 0.2155 eV/nm; a larger cutoff cannot remove it.

## Choosing the parameters

The rms force error is

$$\epsilon=\left[\frac1N\sum_i|\mathbf F_i^{\rm W}-\mathbf F_i|^2\right]^{1/2},$$

and relative errors below are divided by the rms Ewald force. The procedure is:

1. Compute converged Ewald forces for a representative configuration; for dynamics, this means thermal snapshots. The relaxed network used below illustrates the procedure only for static forces.
2. For each affordable $R$, evaluate equation (2) over a range of $\alpha$.
3. Select the smallest $\epsilon$, and inspect the largest ion error.
4. Apply the selected pair to another configuration without refitting.
5. Test the longitudinal response if the intended property depends on it.

The example has 64 SiO$_2$ units, or 192 ions, at 2.20 g/cm$^3$. This gives $L=1.4264$ nm and $V=2.9024$ nm$^3$. The BKS charges are $+2.4$ for Si and $-1.2$ for O. A network with cristobalite connectivity was randomly displaced, then relaxed with geometric springs. Its mean Si–O length is 0.161 nm and its Si–O–Si angle is $150.2^\circ$, with a standard deviation of $6.1^\circ$. The forces contain no short-range BKS terms.

The rms Ewald force is 43.592 eV/nm. Scanning $\alpha$ in steps of 0.1 nm$^{-1}$ gives:

| $R$ (nm) | best $\alpha$ (nm$^{-1}$) | $\epsilon$ (eV/nm) | relative |
|---|---|---|---|
| 0.8 | 2.8 | 0.183 | 0.42% |
| 1.0 | 2.3 | 0.109 | 0.25% |
| 1.2 | 2.0 | 0.071 | 0.16% |
| 1.4 | 1.8 | 0.049 | 0.11% |

From the first row to the last, the error falls by $0.1834/0.0492=3.7$, while the sphere volume, and hence roughly the pair count, rises by $(1.4/0.8)^3=5.4$. These errors are not converged in cell size: the smallest wavevector of this cell is $2\pi/L=4.4$ nm$^{-1}$, so longer-wave contributions to the damping bias are absent. In networks of 648 and 1536 ions built the same way, the error at $R=1.2$ nm and $\alpha=2.0$ nm$^{-1}$ is 0.09 to 0.10 eV/nm (0.20 to 0.23%) instead of 0.071 eV/nm, while the best damping stays at 1.9 to 2.0 nm$^{-1}$. All static errors quoted below refer to the 192-ion cell.

At $R=1.2$ nm the two error sources exchange dominance:

| $\alpha$ (nm$^{-1}$) | cutoff part | reciprocal part | total (eV/nm) |
|---|---|---|---|
| 1.0 | 0.559 | 0.001 | 0.559 |
| 1.5 | 0.239 | 0.020 | 0.240 |
| 2.0 | 0.043 | 0.058 | 0.071 |
| 2.5 | 0.003 | 0.116 | 0.116 |
| 3.0 | 0.000 | 0.216 | 0.216 |

At the selected $\alpha=2.0$ nm$^{-1}$, adding the parts as if uncorrelated gives $(0.0425^2+0.0577^2)^{1/2}=0.072$ eV/nm, close to the measured 0.0707 eV/nm. The relative error is $0.0707/43.592=0.16\%$. This average is dominated by the large oxygen forces. On silicon the Coulomb forces from the surrounding ions nearly cancel, leaving an rms force of only about 5 eV/nm, and the relative error there is about 2%. In common atomistic units the error is 0.0071 eV/Å. The largest error on one ion is 0.185 eV/nm, about 2.6 times the rms value. Each ion has on average 470 neighbours inside the cutoff.

With this damping and cutoff held fixed, omitting the force shift raises the error to 0.134 eV/nm. Without damping, the shift reduces it from 15.27 to 0.61 eV/nm. The boundary term therefore accounts for most of the undamped truncation error in this network.

Energy behaves similarly. Over 25 cutoffs from 0.8 to 1.4 nm, the undamped rms energy error is 30.3 eV per SiO$_2$ without neutralisation and 0.86 eV with it. At $\alpha=2.0$ nm$^{-1}$ these become 0.123 and 0.032 eV. The reference Coulomb energy of this network is $-57.130$ eV per SiO$_2$; other networks built the same way differ from it by up to about 0.03 eV.

A second network, with the same topology and density but different initial displacements, gives 0.0612 eV/nm with the transferred parameters. Its own best value at the same $R$ is 0.0610 eV/nm. This supports transfer between these two similar networks, not to a changed density, composition or interface.

## What the static error misses

A small force error in one configuration does not imply a correct response to every displacement. The Fourier transform of the pair function is

$$\widehat\phi(G)=\frac{4\pi}{G}\int_0^Rr\phi(r)\sin(Gr)\,dr .$$

Dividing by the Coulomb transform $4\pi/G^2$ gives the transmitted fraction of the macroscopic longitudinal field,

$$W(G)=G\int_0^Rr\phi(r)\sin(Gr)\,dr .\tag{5}$$

Two limits show the separate effects of cutoff and damping. For $\alpha=0$, $v=1/r$ and $f=1/r^2$, so

$$r\phi=1-\frac{2r}{R}+\frac{r^2}{R^2}=\left(1-\frac rR\right)^2.$$

Set $t=r/R$ and $z=GR$. Two integrations by parts give

$$W=z\int_0^1(1-t)^2\sin(zt)\,dt=1-2\int_0^1(1-t)\cos(zt)\,dt=1-\frac{2(1-\cos z)}{z^2}.$$

For small $z$, $1-\cos z=z^2/2-z^4/24+\cdots$, hence $W\simeq z^2/12$. The long-wave field disappears even without damping.

For $R\to\infty$ at fixed $\alpha>0$, $r\phi\to\operatorname{erfc}(\alpha r)$. One integration by parts and the Gaussian cosine integral give

$$W=1-\frac{2\alpha}{\sqrt\pi}\int_0^\infty e^{-\alpha^2r^2}\cos(Gr)\,dr=1-e^{-G^2/4\alpha^2}.$$

This also vanishes as $G\to0$. Any finite-range pair function with a finite transform at $G=0$ has the same defect, since its ratio to $4\pi/G^2$ is proportional to $G^2$.

To find the effect on a displacement wave, replace the Coulomb transform by its Wolf value. Apart from constants,

$$U_\phi-U=\frac{K}{2V}\sum_{\mathbf G\ne0}\frac{4\pi}{G^2}[W(G)-1]|S(\mathbf G)|^2 .$$

Displace ion $j$ by $\eta\,\operatorname{sgn}(q_j)\mathbf e\cos(\mathbf G_0\cdot\mathbf r_j)$, with $\mathbf e$ a unit vector. Silicon and oxygen then move in opposite directions. Let $P=\sum_j|q_j|$. The derivative of the structure factor at $\mathbf G_0$ is

$$S'=\frac{i\mathbf G_0\cdot\mathbf e}{2}\left[P+\sum_j|q_j|e^{2i\mathbf G_0\cdot\mathbf r_j}\right]\simeq\frac{i\mathbf G_0\cdot\mathbf e}{2}P .$$

The remaining sum is neglected because the ions are spread nearly evenly over the cell. The second derivative of $|S|^2$ is $2|S'|^2+2\operatorname{Re}(S^*S'')$. Neglect the static term containing $S^*$, and the weaker couplings to other wavevectors. For a longitudinal wave $\mathbf G_0\cdot\mathbf e=G_0$, and the two vectors $\pm\mathbf G_0$ give

$$\Delta C_{\rm L}\simeq2\,\frac K{2V}\frac{4\pi(W-1)}{G_0^2}\,2\,\frac{G_0^2P^2}{4}=\frac{2\pi K(W-1)P^2}{V}.\tag{6}$$

Here $C$ is the second derivative of the whole cell's Coulomb energy with respect to $\eta$. A transverse wave has $\mathbf G_0\cdot\mathbf e=0$ and no such leading term.

For the longest wave in the cell, of wavelength 1.426 nm, the selected parameters give $W=0.7015$. With $P=64(2.4+2\times1.2)=307.2$, equation (6) predicts

$$\Delta C_{\rm L}=\frac{2\pi(1.439965)(0.7015-1)(307.2)^2}{2.9024}\simeq-8.78\times10^4\ \text{eV/nm}^2 .$$

Finite differences of the forces give $-8.776\times10^4$ eV/nm$^2$. The longitudinal Coulomb stiffness falls from $1.634\times10^5$ to $7.56\times10^4$ eV/nm$^2$, a loss of 54%. This exceeds the 30% loss of macroscopic field for the following reason. By the argument leading to equation (6), the macroscopic field alone contributes $2\pi KP^2/V=2.94\times10^5$ eV/nm$^2$ to the Ewald stiffness. The rest, $1.634\times10^5-2.94\times10^5\simeq-1.31\times10^5$ eV/nm$^2$, is a negative local contribution. It is almost unchanged by the pair sum, since the measured change agrees with equation (6), so the same loss is divided by a smaller total. The measured transverse stiffness, $-8.04\times10^4$ eV/nm$^2$, changes by about $-30$ eV/nm$^2$. Its negative sign means that Coulomb forces alone do not stabilise this motion; a complete model needs short-range repulsion.

The static force error can remain at 0.16% because the undisturbed network has little net charge modulation at small $G$, and because this cell contains no wavevector below 4.4 nm$^{-1}$. A longitudinal wave creates that modulation. At wavelengths of 5 and 20 nm, the transmitted fractions are 0.092 and 0.006. A larger simulation cell therefore admits waves for which the same pair sum performs worse.

## Use for real silica

The density is a rough value for fused silica, and the bond length is typical. The angular spread is narrower than in real glass, and the inherited connectivity lacks its range of ring sizes and defects. At silicon interfaces, charge transfer and lost periodicity also violate the assumptions. A field varying across an oxide over several nanometres is a particular danger: for a bulk wave of 5 nm, the model transmits 9% of the longitudinal field, compared with 70% at 1.426 nm. These parameters should not be used for such fields, or for longitudinal optical modes, without a long-range correction.

The Ewald reference is converged for rigid point charges; it is not a complete force model. Increasing all charges by 5% scales forces by $1.05^2$, changing their rms value by $0.1025\times43.592=4.47$ eV/nm, far more than the static Wolf error. Oxygen polarisation may be larger still. With a rough polarisability of 0.0015 nm$^3$, the unscreened field induces a dipole $p=0.0462$ $e$ nm. The force of this dipole on a silicon ion at distance $d$ is largest on the dipole's axis, where it is $2Kq_{\rm Si}p/d^3=77$ eV/nm; this is the value the program prints. The bonded silicon ions lie off that axis. If the dipole points along the bisector of the Si–O–Si angle, each bond makes an angle $\theta\simeq75^\circ$ with it, and the factor $\tfrac12(1+3\cos^2\theta)^{1/2}\simeq0.55$ lowers the force to about 42 eV/nm. This first-order estimate is comparable with the original rms force, so it shows that polarisation needs a self-consistent, short-range-damped treatment; it does not supply a reliable correction.

For thermal work, compare the error with the force fluctuations. A classical oscillator has $m\omega^2\langle x^2\rangle=k_BT$ and force $-m\omega^2x$, so its rms force along one axis is $(m\omega^2k_BT)^{1/2}$. For an oxygen mass, 300 K and a rough frequency of 15 THz, this is 6.17 eV/nm. The static Wolf error along one axis is about $0.0707/\sqrt3=0.041$ eV/nm, or 0.7% of it. This ratio is not the error of a thermal run, because thermal motion contains longitudinal waves that the relaxed network lacks. A wave of amplitude $\eta$ adds a force error of magnitude $4\pi K(1-W)P\eta|q_i\cos(\mathbf G_0\cdot\mathbf r_i)|/V$ on ion $i$. For the longest wave in this cell that is about 0.7 eV/nm rms for each 0.001 nm of amplitude, and equipartition at 300 K and 15 THz gives an amplitude of about $4\times10^{-4}$ nm, hence about 0.26 eV/nm from this wave alone. As a crude model of thermal motion, independent Gaussian displacements of all ions at that frequency raise the rms error at $\alpha=2.0$ nm$^{-1}$ to about 0.6 eV/nm and move the best damping to about 1.5 nm$^{-1}$; stiffer modes give smaller shifts. The damping that is best for the relaxed network need not be best for a thermal run, so for dynamics it should be selected again on thermal snapshots. The classical treatment has an error of its own: with $u=h\nu/k_BT$, the quantum-to-classical heat-capacity ratio of this mode is $u^2e^u/(e^u-1)^2=0.632$. Accurate Coulomb forces do not repair that thermal approximation. The remaining digits are in the numerical output.

## Computed values

```
K = 1.439965 eV nm; density = 2.20 g/cm3; ions = 192
cell edge = 1.4264 nm; volume = 2.9024 nm3
Si-O length mean, sd = 0.1609, 0.0006 nm
Si-O-Si angle mean, sd = 150.2, 6.1 deg
Ewald energy = -57.13010 eV per SiO2
Ewald rms force = 43.592 eV/nm
max change with Ewald splitting = 1.0e-09 eV/nm
max difference from direct cell sum = 1.2e-04 eV/nm
error identity residual (a=3/nm, R=0.8 nm) = 2.0e-06 eV/nm
bias left at a=3/nm for large R, rms = 0.2155 eV/nm
gradient check difference = 9.4e-06 eV/nm
best damping: R (nm), a (1/nm), rms error (eV/nm), relative (%)
  0.8  2.8  0.1834  0.4207
  1.0  2.3  0.1093  0.2508
  1.2  2.0  0.0707  0.1622
  1.4  1.8  0.0492  0.1129
R=1.2 nm: a (1/nm), rms cutoff part, reciprocal part, total (eV/nm)
  0.5  0.6362  0.0000  0.6362
  1.0  0.5587  0.0013  0.5586
  1.5  0.2393  0.0198  0.2397
  2.0  0.0425  0.0577  0.0707
  2.5  0.0031  0.1155  0.1155
  3.0  0.0001  0.2155  0.2155
working choice: R = 1.2 nm, a = 2.0 1/nm
  mean neighbours in R = 469.6
  rms error = 0.0707 eV/nm = 0.00707 eV/angstrom
  largest ion error = 0.1851 eV/nm
  rms error without force shift = 0.1336 eV/nm
undamped rms error: plain 15.266, shifted 0.613 eV/nm
second network: error 0.0612, own best 0.0610 eV/nm
rms energy error over R = 0.8-1.4 nm, eV per SiO2 (raw, neutralised):
  undamped: 30.3062, 0.8582
  working damping: 0.12295, 0.03184
wave test at a = 2.0 1/nm, R = 1.2 nm, wavelength = 1.426 nm
  longitudinal stiffness Ewald, Wolf = 163353, 75589 eV/nm2
  transverse stiffness Ewald, Wolf = -80441, -80470 eV/nm2
  longitudinal change measured, predicted = -87764, -87825 eV/nm2
  transmitted field fraction = 0.7015
working choice: wavelength (nm), transmitted field fraction
  1.426  0.70146
  5.000  0.09199
  20.000  0.00600
5% charge change: rms force change = 4.47 eV/nm
O polarisability = 0.0015 nm3; dipole = 0.0462 e nm
undamped dipole force on Si = 76.7 eV/nm
thermal force at 300 K, 15 THz = 6.17 eV/nm
quantum/classical heat capacity of that mode = 0.632
```
